# Resonant magnetopolaron splitting in bulk and in a two-dimensional layer

## 1. Definitions and conventions

An electron of band mass \(m\) moves in a parabolic, isotropic band in a magnetic field \(B\) along \(z\). It couples to longitudinal optical (LO) phonons of one frequency \(\omega_{LO}\). The temperature is zero and spin plays no part. The field is set to resonance, \(\omega_c=eB/m=\omega_{LO}\). With \(\hbar=m=\omega_{LO}=1\), the magnetic length \(\sqrt{\hbar/eB}\) is also 1. The Fröhlich Hamiltonian is

\[
H=\tfrac12\boldsymbol\Pi^2+\sum_{\mathbf Q}b^\dagger_{\mathbf Q}b_{\mathbf Q}+\sum_{\mathbf Q}\left(V_{Q}e^{i\mathbf Q\cdot\mathbf r}b_{\mathbf Q}+\text{h.c.}\right),\qquad |V_Q|^2=\frac{2\sqrt2\,\pi\alpha}{\Omega\,Q^2}. \tag{1}
\]

Here \(\boldsymbol\Pi\) is the kinetic momentum, \(\Omega\) the volume, and \(\mathbf Q=(\mathbf q,q_z)\), with \(\mathbf q\) across the field. In SI units

\[
\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega_{LO}}}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right), \tag{2}
\]

where \(\epsilon_\infty\) and \(\epsilon_s\) are the high-frequency and static dielectric constants. The normalization is fixed by the second-order energy of an electron at rest without field:

\[
-\int\!\frac{d^3Q}{(2\pi)^3}\frac{2\sqrt2\pi\alpha}{Q^2(1+Q^2/2)}
=-\frac{\sqrt2\,\alpha}{\pi}\int_0^\infty\!\frac{dQ}{1+Q^2/2}=-\alpha. \tag{3}
\]

At resonance, Landau level 1 without phonons has energy \(3/2\), and so has level 0 with one phonon, \(1/2+1\). This common value is the one-phonon threshold. The energy \(\varepsilon\) is measured from it.

The statement to be shown concerns \(\alpha\to0\). In an ideal layer, level 1 splits into two sharp levels a distance \(\pi^{1/4}\sqrt\alpha\) apart. In bulk, at leading order, there is one sharp level below threshold, and the upper partner is a maximum in a continuum. "Splitting" in bulk therefore means a distance between spectral features; such distances scale as \(\alpha^{2/3}\).

## 2. Matrix elements between Landau levels

The position across the field is a guiding centre \(\mathbf R\) plus a cyclotron coordinate \(\boldsymbol\eta\), and the two commute. With the ladder operator \(a\) of the Landau levels,

\[
e^{i\mathbf q\cdot\boldsymbol\eta}=D(\beta)=e^{\beta a^\dagger-\beta^*a}=e^{-x/2}e^{\beta a^\dagger}e^{-\beta^*a},\qquad |\beta|^2=x=\tfrac12q^2. \tag{4}
\]

The factor \(e^{i\mathbf q\cdot\mathbf R}\) is unitary, so it contributes 1 when a squared matrix element is summed over final guiding centres. Acting on level 0, \(e^{-\beta^*a}\) gives 1; acting on level 1, it gives \(|1\rangle-\beta^*|0\rangle\). Hence

\[
\langle n|D|0\rangle=\frac{\beta^n}{\sqrt{n!}}e^{-x/2},\qquad
\langle n|D|1\rangle=\frac{\beta^{n-1}(n-x)}{\sqrt{n!}}e^{-x/2}. \tag{5}
\]

For \(n=0\) the second expression is \(-\beta^*e^{-x/2}\), so the weight of the resonant transition is \(x e^{-x}\).

## 3. The resonant equation

Only states degenerate with level 1, or close to it, matter at leading order. Let \(c\) be the amplitude of level 1 without phonons and with zero momentum along \(z\). Let \(\phi_{\mathbf Q}\) be the amplitude of level 0 with a phonon \(\mathbf Q\). Momentum conservation gives the electron momentum \(-q_z\), hence kinetic energy \(q_z^2/2\). With \(t_{\mathbf Q}\) the coupling, \(|t_{\mathbf Q}|^2=|V_Q|^2xe^{-x}\), the Schrödinger equation reads

\[
\varepsilon c=\sum_{\mathbf Q}t^*_{\mathbf Q}\phi_{\mathbf Q},\qquad
\left(\varepsilon-\tfrac12q_z^2\right)\phi_{\mathbf Q}=t_{\mathbf Q}c. \tag{6}
\]

Eliminating \(\phi_{\mathbf Q}\) gives

\[
\varepsilon=S(\varepsilon),\qquad S(\varepsilon)=\sum_{\mathbf Q}\frac{|V_Q|^2\,x e^{-x}}{\varepsilon-q_z^2/2}. \tag{7}
\]

## 4. Bulk: the level below threshold

Put \(\varepsilon=-\kappa^2/2\) with \(\kappa>0\). Then

\[
S=-\int\frac{d^2q\,dq_z}{(2\pi)^3}\,\frac{2\sqrt2\pi\alpha}{q^2+q_z^2}\,\frac{2xe^{-x}}{q_z^2+\kappa^2}. \tag{8}
\]

Partial fractions give the integral along the field:

\[
\int_{-\infty}^{\infty}\!\frac{dq_z}{(q^2+q_z^2)(q_z^2+\kappa^2)}
=\frac{1}{q^2-\kappa^2}\left(\frac\pi\kappa-\frac\pi q\right)=\frac{\pi}{q\kappa(q+\kappa)}. \tag{9}
\]

With \(d^2q=2\pi q\,dq\), the constants combine to \(4\sqrt2\pi\cdot2\pi\cdot\pi/(8\pi^3)=\sqrt2\), so

\[
S=-\frac{\sqrt2\,\alpha}{\kappa}\int_0^\infty\!dq\,\frac{x e^{-x}}{q+\kappa}. \tag{10}
\]

For small \(\kappa\), write \(1/(q+\kappa)=1/q-\kappa/[q(q+\kappa)]\). Since \(dq/q=dx/(2x)\), the first part integrates to \(1/2\). In the second, \(x/q^2=1/2\), and \(\int_0^\infty e^{-q^2/2}dq=\sqrt{\pi/2}\). Thus

\[
S=-\frac{\alpha}{\sqrt2\,\kappa}+\frac{\sqrt\pi}{2}\alpha+\dots=-\frac{\alpha}{2\sqrt{-\varepsilon}}+\frac{\sqrt\pi}{2}\alpha+\dots \tag{11}
\]

The inverse square root comes from the free motion along \(z\), whose one-dimensional density of states diverges at threshold. Keeping the leading term in (7),

\[
(-\varepsilon)^{3/2}=\frac\alpha2\quad\Rightarrow\quad \varepsilon_-=-\left(\frac\alpha2\right)^{2/3}. \tag{12}
\]

The weight of level 1 in this state follows from normalization, \(|c|^2+\sum|\phi_{\mathbf Q}|^2=1\). By (6), the phonon part is \(|c|^2\sum|t_{\mathbf Q}|^2/(\varepsilon-q_z^2/2)^2=-S'|c|^2\), so

\[
Z=|c|^2=\frac1{1-S'(\varepsilon_-)}. \tag{13}
\]

The leading term of (11) has \(S'=-(\alpha/4)(-\varepsilon)^{-3/2}\), which is \(-1/2\) at (12). Hence \(Z=2/3\).

## 5. Bulk: the upper branch

The distribution of level 1 over the energy eigenstates is \(A(\varepsilon)=-\pi^{-1}\,\mathrm{Im}\,[\varepsilon+i0-S(\varepsilon+i0)]^{-1}\). Above threshold, \(\kappa=\sqrt{-2\varepsilon-i0}=-i\sqrt{2\varepsilon}\). With \(g=\alpha/2\), the leading self-energy becomes purely imaginary:

\[
S(\varepsilon+i0)=-\frac{ig}{\sqrt\varepsilon},\qquad
A(\varepsilon)=\frac1\pi\,\frac{g/\sqrt\varepsilon}{\varepsilon^2+g^2/\varepsilon}=\frac1\pi\,\frac{g\sqrt\varepsilon}{\varepsilon^3+g^2}. \tag{14}
\]

A sharp upper level is absent because the electron can leave along \(z\) in level 0 after emitting a phonon. At the maximum of \(A\), \(\tfrac12(\varepsilon^3+g^2)=3\varepsilon^3\), which gives

\[
\varepsilon_{\max}=5^{-1/3}\left(\frac\alpha2\right)^{2/3}. \tag{15}
\]

The substitution \(v=\varepsilon^{3/2}\), \(dv=\tfrac32\sqrt\varepsilon\,d\varepsilon\), gives the weight up to energy \(\varepsilon\):

\[
\int_0^\varepsilon A\,d\varepsilon'=\frac{2}{3\pi}\arctan\frac{\varepsilon^{3/2}}{g}\ \xrightarrow{\ \varepsilon\to\infty\ }\ \frac13. \tag{16}
\]

Together with the sharp level this makes \(2/3+1/3=1\). Writing \(\varepsilon=g^{2/3}y\) turns \(A\,d\varepsilon\) into a function of \(y\) free of \(\alpha\). Hence any energy distance read from the leading spectrum scales as \(\alpha^{2/3}\), whatever feature defines it. From the sharp level to the maximum the distance is \((1+5^{-1/3})(\alpha/2)^{2/3}\).

Equations (12) to (16) were tested by diagonalizing (6) on a grid of 800 values of \(|q_z|\), without using the small-\(\kappa\) form. Between \(\alpha=10^{-9}\) and \(10^{-8}\) the level followed the exponent 0.666. At \(\alpha=10^{-9}\) it lay at \(-0.999\,(\alpha/2)^{2/3}\) with weight 0.666. The continuum maximum lay at 0.587 in the same energy unit, against \(5^{-1/3}=0.585\).

## 6. The ideal layer

Now the electron is confined to \(z=0\), while the phonons remain those of the bulk material. It has no motion along \(z\), and a phonon's \(q_z\) enters through the coupling alone. Summing the coupling over \(q_z\), per area,

\[
\int\frac{dq_z}{2\pi}\,\frac{2\sqrt2\pi\alpha}{q^2+q_z^2}=\frac{\sqrt2\,\pi\alpha}{q}. \tag{17}
\]

The denominator in (7) is now \(\varepsilon\) for every phonon, so \(S=G^2/\varepsilon\). With \(q=\sqrt2\,u\), \(x=u^2\),

\[
G^2=\int\frac{d^2q}{(2\pi)^2}\frac{\sqrt2\pi\alpha}{q}xe^{-x}=\frac{\alpha}{\sqrt2}\int_0^\infty\!dq\,xe^{-x}=\alpha\int_0^\infty\!du\,u^2e^{-u^2}=\frac{\sqrt\pi}{4}\alpha. \tag{18}
\]

The equation \(\varepsilon^2=G^2\) gives

\[
\varepsilon_\pm=\pm\frac{\pi^{1/4}}2\sqrt\alpha,\qquad \Delta_{2D}=\pi^{1/4}\sqrt\alpha. \tag{19}
\]

By (13), with \(S'=-G^2/\varepsilon^2=-1\), each level has weight \(1/2\). Level 1 couples to one normalized combination of phonon states, the bright state \(|b\rangle\). All combinations orthogonal to it stay at \(\varepsilon=0\) at this order and carry no weight of level 1.

A diagonalization with 150 Landau levels and at most one phonon tested (19). Between \(\alpha=10^{-6}\) and \(10^{-5}\) the exponent was 0.500. At \(\alpha=10^{-6}\) the splitting was \(1.331\sqrt\alpha\), and \(\pi^{1/4}=1.331\).

The two exponents share one relation. Suppose \(S(\varepsilon)=\alpha F(\varepsilon)\), as in (7). Differentiating \(\varepsilon=\alpha F(\varepsilon)\) with respect to \(\alpha\) gives \(d\varepsilon/d\alpha=F/(1-\alpha F')\), and since \(F=\varepsilon/\alpha\),

\[
\frac{d\ln|\varepsilon|}{d\ln\alpha}=\frac1{1-S'(\varepsilon)}=Z. \tag{20}
\]

The exponent of a sharp level is its weight in level 1: \(2/3\) in bulk, \(1/2\) in the layer. This holds also at finite \(\alpha\), as long as the self-energy is proportional to \(\alpha\).

## 7. Off-resonant Landau levels

Levels \(n\ge1\) with one phonon lie at least one unit above threshold and shift level 1 by order \(\alpha\). The threshold moves too, because an electron in level 0 carries a phonon cloud whether or not another phonon is present. The offset computed here is the shift of level 1 minus that of level 0.

In the layer, level 1 has energy denominators \(-n\), and level 0 has \(-n\) for the intermediate level \(n-1\). By (5), (17) and \(\int_0^\infty u^{2p}e^{-u^2}du=\tfrac12\Gamma(p+\tfrac12)\), their weights are

\[
a_n=\frac{n^2\Gamma(n-\frac12)-2n\Gamma(n+\frac12)+\Gamma(n+\frac32)}{2\,n!}=\frac{(n-\frac14)\Gamma(n-\frac12)}{2\,n!},\qquad
c_{n-1}=\frac{n\,\Gamma(n-\frac12)}{2\,n!}. \tag{21}
\]

The offset is therefore

\[
\delta_{2D}=\alpha\sum_{n\ge1}\frac{c_{n-1}-a_n}{n}=\frac\alpha8\sum_{n\ge1}\frac{\Gamma(n-\frac12)}{n\,n!}. \tag{22}
\]

The binomial series gives \(\sum_{n\ge1}\Gamma(n-\tfrac12)z^n/n!=2\sqrt\pi\,(1-\sqrt{1-z})\). Dividing by \(z\) and integrating from 0 to 1 supplies the factor \(1/n\). With \(s=\sqrt{1-z}\), the integral is \(\int_0^1 2s\,ds/(1+s)=2(1-\ln2)\). Hence

\[
\delta_{2D}=\frac{\sqrt\pi}{2}(1-\ln2)\,\alpha=0.272\,\alpha. \tag{23}
\]

In the layer this offset is not the whole detuning at order \(\alpha\). The crossed two-phonon process of Section 8, with \(1/\varepsilon\) for each near-threshold denominator and the measure \(\alpha\,du\) for each phonon, gives \(S_x=-(\alpha^2/\varepsilon^2)\int\!\!\int du\,du'\,e^{-u^2-u'^2}[1-J_0(2uu')]=-0.130\,\alpha^2/\varepsilon^2\). Since \(\varepsilon^2\) is of order \(\alpha\), this lowers \(|b\rangle\) by \(0.130\,\alpha^2/G^2=0.293\,\alpha\). Level 1 then lies \(0.565\,\alpha\) above \(|b\rangle\), and the centre of the split pair lies only about \(0.01\,\alpha\) below the threshold.

In bulk, level 1 meets a gap \(n=\kappa_n^2/2\), and (10) applies with \(\kappa\to\kappa_n=\sqrt{2n}\) and \(xe^{-x}\) replaced by the weight from (5). The same pairing with level 0, summed numerically, gives \(\delta_{3D}=0.191\,\alpha\). Both offsets are small beside the leading energies as \(\alpha\to0\).

## 8. More than one phonon

**Layer.** To first order in the coupling, the degenerate states \(|1\rangle\) and \(|b\rangle\) form \((|1\rangle\pm|b\rangle)/\sqrt2\) at \(\pm G\). The second-order effective operator \(H_2\), of order \(\alpha\), changes the phonon number by an even amount. It cannot connect \(|1\rangle\), with no phonon, to \(|b\rangle\), with one. Its expectation value in both split states is thus \((\langle1|H_2|1\rangle+\langle b|H_2|b\rangle)/2\), a common shift. It also mixes the two split states when \(\langle1|H_2|1\rangle\) and \(\langle b|H_2|b\rangle\) differ, and it may couple \(|b\rangle\) to states near \(\varepsilon=0\). Over energy distances of order \(\sqrt\alpha\) each effect gives \(\alpha^2/\sqrt\alpha=\alpha^{3/2}\), the order of the third-order terms. Hence

\[
\Delta_{2D}=\pi^{1/4}\sqrt\alpha\,[1+O(\alpha)]. \tag{24}
\]

The parity argument was tested on a Landau ladder coupled to a single phonon mode holding up to seven phonons. Doubling the coupling from 0.01 to 0.02 multiplied the relative deviation from the first-order splitting by 4.002, as a second-order deviation requires. With a single mode, this model does not test the estimate for the other states near \(\varepsilon=0\).

**Bulk.** The largest remaining two-phonon process emits \(\mathbf Q\), then \(\mathbf Q'\), absorbs \(\mathbf Q\), then \(\mathbf Q'\). Before and after the middle stage the electron is in level 0 near threshold. In the middle it is in level \(n\) with two phonons, at energy \(n+1\). Since \(q_z\) is of order \(\kappa\), it can be neglected in the couplings and the middle energy. Each near-threshold denominator then gives \(\int (dq_z/2\pi)(\varepsilon-q_z^2/2)^{-1}=-1/\kappa\), and each transverse sum has the measure \((\alpha/\sqrt2)\,dx/x\).

Let \(w=\beta'\beta^*\). By (5), the cyclotron matrix elements and middle denominators give

\[
-e^{-x-x'}\,w\sum_{n\ge0}\frac{w^n}{n!\,(n+1)}=-e^{-x-x'}(e^w-1). \tag{25}
\]

The guiding centres add a phase. The four full plane waves commute and multiply to 1, while their cyclotron parts multiply to \(e^{2i\,\mathrm{Im}\,w}\). The guiding-centre part is therefore \(e^{-2i\,\mathrm{Im}\,w}=e^{w^*-w}\). The product contains \(e^{w^*}-e^{w^*-w}\), whose average over the angle between \(\mathbf q\) and \(\mathbf q'\) is \(1-J_0(2\sqrt{xx'})\). Expanding the Bessel function,

\[
\int_0^\infty\!\!\int_0^\infty\!\frac{dx\,dx'}{xx'}e^{-x-x'}\left[1-J_0(2\sqrt{xx'})\right]=\sum_{k\ge1}\frac{(-1)^{k+1}[(k-1)!]^2}{(k!)^2}=\frac{\pi^2}{12}. \tag{26}
\]

With the factors \(\alpha^2/2\) and \(1/\kappa^2\),

\[
S_x=-\frac{\pi^2\alpha^2}{24\,\kappa^2},\qquad \frac{S_x}{S}=\frac{\pi^2}{12}\left(\frac\alpha2\right)^{2/3}, \tag{27}
\]

where the ratio uses \(S=-\alpha/(\sqrt2\kappa)\) and, from (12), \(\kappa^3=\sqrt2\,\alpha\). Off-resonant corrections to the emission amplitude are smaller, of relative order \(\alpha\). By this power counting the bulk law survives as \(\alpha\to0\). Its largest corrections come from the constant in (11) and the smaller offset \(\delta_{3D}\), both of relative order \(\alpha^{1/3}\), so it is approached more slowly than the layer law.

## 9. A worked case in the GaAs regime

Take rough, round values for GaAs: \(m=0.07\,m_e\), \(\hbar\omega_{LO}=36\) meV, \(\epsilon_\infty=11\), \(\epsilon_s=13\). The dielectric factor in (2) is \(1/11-1/13=0.0140\), and \(\alpha=0.0719\). Resonance requires \(B=m\omega_{LO}/e=21.8\) T, where the magnetic length is 5.50 nm.

For the layer, (19) gives \(1.331\sqrt{0.0719}\times36=12.9\) meV. The diagonalization with 150 Landau levels and one phonon gives 13.0 meV; the sum over levels converges slowly, and keeping all levels adds about 0.06 meV. This truncation omits the phonon cloud of level 0 from the threshold. Lowering the threshold by the second-order shift of level 0, \(\sqrt\pi\,\alpha\), changes the result to about 12.6 meV, or 12.5 meV if all one-phonon states are lowered by this amount. The leading value is therefore uncertain by a few percent, and even the sign of the correction is not settled by a one-phonon calculation.

For bulk, \((\alpha/2)^{2/3}=0.109\). The leading law puts the sharp level at \(-3.92\) meV and the maximum at \(+2.29\) meV, 6.22 meV apart. The full integral (10) moves the level to \(-3.11\) meV. Adding the offset of about 0.5 meV to \(S\) in (7) raises the level by roughly its weight times the offset, to \(-2.82\) meV, with the maximum at \(+3.05\) meV and a separation of 5.86 meV. Both features move up, as the positive constant in (11) and the offset require, so their distance changes less than their positions. For the crossed process, the small-\(\kappa\) formula (27) gives \(-0.5\) meV in the self-energy. Here \(\kappa\approx0.4\) is not small, and keeping \(\kappa\) and \(q_z\) in the couplings and denominators reduces the value to about \(-0.2\) meV. The level position is thus uncertain by at least about a tenth of a meV.

With the offset treated as a constant, the sharp level has weight 0.574 and the continuum 0.426. The local exponent of the level is then also 0.574, as (20) demands. Keeping the energy dependence of the off-resonant shift lowers the weight of the level to about 0.56 and moves the level and the maximum by less than 0.1 meV. At this coupling the bulk exponent is thus well below its limit \(2/3\), and a fit over a narrow range of \(\alpha\) would not reveal the limiting law. Cyclotron transitions from level 0 have energy \(\hbar\omega_{LO}+\varepsilon\), because the threshold lies one phonon energy above the dressed level 0. In an optical measurement on bulk GaAs, the lattice reflects strongly between the transverse optical phonon energy, \(36\sqrt{11/13}=33.1\) meV with these constants, and 36 meV. The lower bulk line, near 33.2 meV, lies at the edge of this band and may be hard to observe.

A real GaAs well, unlike the ideal layer, has a finite width. The estimates below include this width but keep the phonons of bulk GaAs; modes confined to the well or bound to its interfaces are left out. For a 10 nm well with hard walls, averaging the coupling over the lowest subband reduces the splitting from 12.9 to 10.1 meV, or 22%. With hard walls the next subband is 161 meV higher. Real barriers are finite: heights of 230 to 300 meV, with the same mass throughout, lower this spacing to about 88 to 95 meV and the splitting to 9.4 to 9.5 meV. The electron still has no free motion along \(z\), and at fixed width the square-root law remains. This treatment keeps only the lowest subband, so it requires a splitting that is small beside the subband spacing.

Nonparabolicity, estimated from \(E'(1+E'/E_g)=E\) with a rough gap \(E_g=1500\) meV, lowers the cyclotron energy at 21.8 T by 1.6 meV in bulk and 3.7 meV in the well with hard walls. With the finite barriers above, the confinement energy is smaller and the well value falls to 2.8 to 2.9 meV. These losses are 4%, 10% and 8% of 36 meV, so resonance moves to a higher field by at least about these fractions.

For a mobility of \(10^5\) cm²/Vs, \(\hbar/\tau=0.165\) meV. In a layer the final states are concentrated in a Landau level of width \(\Gamma\), which enhances scattering by about \(\hbar\omega_c/\Gamma\). Setting \(\Gamma\approx(\hbar/\tau)(\hbar\omega_c/\Gamma)\) gives \(\Gamma\approx\sqrt{36\times0.165}=2.4\) meV, below the well splitting. This takes the single-particle lifetime, which sets the level width, to be equal to the transport time \(\tau\) found from the mobility. Smooth disorder can make the lifetime much shorter: if it is ten times shorter, the same estimate gives 7.7 meV, close to the splitting. A high mobility alone therefore does not ensure that the two levels are resolved. A sheet density of \(10^{11}\) cm⁻² fills 19% of the lowest spin-split level, which holds \(5.3\times10^{11}\) cm⁻². If occupied final states simply reduce \(G^2\) by this fraction, the splitting falls by about 10%. Screening of the coupling by the electron gas is not included in this estimate. At three or more times this density, over half of the final states in that spin level are occupied, and the one-electron result is not reliable.

At 4 K the thermal energy is 0.34 meV, small beside these splittings. The phonon occupation is 0.004 at 77 K but 0.33 at 300 K, where phonon absorption invalidates the zero-temperature treatment. The numerical output lists most of the values used here.

## Numbers as computed

```
Bulk exponent from diagonalization: 0.6662
Bulk level / (alpha/2)^(2/3), alpha=1e-9: -0.9991
Bulk sharp-level weight, alpha=1e-9: 0.6664
Bulk maximum / (alpha/2)^(2/3), alpha=1e-9: 0.587
Layer exponent from diagonalization: 0.5
Layer splitting / sqrt(alpha), alpha=1e-6: 1.331
pi^(1/4): 1.331
Layer off-resonant offset / alpha: 0.2719
Bulk off-resonant offset / alpha: 0.191
Many-phonon model: error ratio on doubling coupling: 4.002
Crossed double integral (pi^2/12): 0.822467
Input band mass: 0.07 m_e
Input LO phonon energy: 36 meV
Input high-frequency dielectric constant: 11
Input static dielectric constant: 13
Coupling alpha: 0.07194
Resonance field: 21.77 T
Magnetic length: 5.499 nm
Bulk leading law: sharp level: -3.923 meV
Bulk leading law: continuum maximum: 2.294 meV
Bulk leading law: separation: 6.217 meV
Bulk full resonant integral: level: -3.108 meV
Bulk off-resonant offset: 0.495 meV
Bulk integral plus offset: level: -2.815 meV
Bulk integral plus offset: maximum: 3.047 meV
Bulk integral plus offset: separation: 5.862 meV
Bulk sharp-level weight: 0.5742
Bulk continuum weight: 0.4258
Bulk local exponent of level at this alpha: 0.5742
Bulk crossed two-phonon estimate: -0.49 meV
Layer leading law: splitting: 12.85 meV
Layer with 150 Landau levels, one phonon: splitting: 12.99 meV
Layer off-resonant offset: 0.704 meV
Well width: 10 nm
Well splitting: 10.07 meV
Well spacing of two lowest subbands: 161.2 meV
Input band gap for nonparabolicity: 1500 meV
Loss of cyclotron energy, bulk: 1.6 meV
Loss of cyclotron energy, well: 3.66 meV
Input mobility: 1e+05 cm2/Vs
hbar/tau: 0.165 meV
Disorder broadening estimate: 2.4 meV
Thermal energy at 4 K: 0.345 meV
LO phonon occupation at 77 K: 0.00442
LO phonon occupation at 300 K: 0.331
States per spin-split Landau level: 5.26e+11 cm^-2
Input sheet density: 1e+11 cm^-2
Filling of lowest spin-split level: 0.19
```
